\section*{Self-limited diamond epitaxy on a fin}

\textbf{Student.} A silicon fin runs along $[110]$ on a $(001)$ wafer. It has width $W$ and stands a height $H$ above the oxide. SiGe grows on it until static $\{111\}$ facets enclose it. How wide does it get, and how much material is added?

\textbf{Lecturer.} Seen in cross-section, the total width $B$ and the added area $A$ are
\begin{equation}
B=W+\frac{H}{\sqrt2},\qquad A=\frac{W^2+H^2}{2\sqrt2}.
\label{eq:result}
\end{equation}
Identical parallel fins at pitch $p$ touch if
\begin{equation}
p\le W+\frac{H}{\sqrt2}.
\label{eq:touch}
\end{equation}
I take a long fin with vertical sidewalls, a flat top and sharp corners. Top and sidewalls are bare silicon. Nothing nucleates on the oxide, but the crystal may overhang it. The $\{111\}$ planes that contain $[110]$ have zero growth speed, and other exposed orientations advance. The SiGe facets keep the angles of an unstrained cubic crystal.

\textbf{Student.} Which $\{111\}$ planes contain the fin axis?

\textbf{Lecturer.} Those whose normals are perpendicular to $[110]$: $\pm(1,-1,1)$ and $\pm(1,-1,-1)$. Put $x$ along $[1\bar10]$, across the fin, and $y$ along $[001]$, with $y=0$ at the oxide surface and $x=0$ at mid-fin. In these coordinates the four unit normals are
\begin{equation}
\mathbf n=\frac{1}{\sqrt3}\left(\pm\sqrt2,\ \pm1\right),
\label{eq:normals}
\end{equation}
with the signs chosen independently. Each facet therefore appears as a line of slope $\pm\sqrt2$.

\subsection*{First derivation: the enclosing planes}

\textbf{Student.} Can I find the final shape without following the growth?

\textbf{Lecturer.} Yes, if the profile stays convex and growth runs to a final state. Take one static normal $\mathbf n$ and ask how far the crystal reaches in that direction. I treat a sharp corner as carrying a vanishingly short facet of each orientation between its neighbours. At the oxide contact, the orientations between the sidewall and the downward direction count too. The reach along $\mathbf n$ then changes at the speed of the facet with normal $\mathbf n$, which is zero. So the crystal never crosses the $\{111\}$ planes that touch the original fin.

\textbf{Student.} That limits the shape from outside. Why should the crystal fill the whole space up to those planes?

\textbf{Lecturer.} In the final state each exposed edge must be static, or growth would continue. Such an edge lies on a line of one of the four orientations. Since the convex crystal contains the fin, that line cannot cut into the fin, so it lies at or beyond the touching line. The limit on the reach forbids a position beyond it. Each exposed edge therefore lies on a touching line, and the crystal fills the region that these lines and the oxide enclose.

The upper lines pass through the top corners $(\pm W/2,H)$, and the lower ones through the bottom corners $(\pm W/2,0)$. At height $y$ the half-width is the smaller of two limits:
\begin{equation}
X(y)=\min\left[\frac W2+\frac{y}{\sqrt2},\ \frac W2+\frac{H-y}{\sqrt2}\right].
\label{eq:halfwidth}
\end{equation}
The first limit rises with $y$ and the second falls, so $X$ is largest where they are equal, at $y=H/2$. This gives
\begin{equation}
B=2X(H/2)=W+\frac{H}{\sqrt2}.
\end{equation}

\textbf{Student.} And the area?

\textbf{Lecturer.} The second limit reaches zero at the apex, $y=H+W/\sqrt2$. Integrate the full width from the oxide to the apex and subtract the fin:
\begin{equation}
A=\int_0^{H/2}\left(W+\sqrt2\,y\right)dy
+\int_{H/2}^{H+W/\sqrt2}\left[W+\sqrt2\,(H-y)\right]dy-WH.
\end{equation}
The first integral is
\begin{equation}
\frac{WH}{2}+\frac{H^2}{4\sqrt2}.
\end{equation}
The second is the area of a triangle whose base is $B$ and whose height is $H/2+W/\sqrt2=B/\sqrt2$:
\begin{equation}
\frac{B^2}{2\sqrt2}=\frac{W^2}{2\sqrt2}+\frac{WH}{2}+\frac{H^2}{4\sqrt2}.
\end{equation}
In the sum the two terms $WH/2$ cancel the fin area, which leaves
\begin{equation}
A=\frac{W^2+H^2}{2\sqrt2}.
\end{equation}

\subsection*{Second derivation: the shrinking flats}

\textbf{Student.} No growth speed appears there. If the sidewalls grow faster than the top, shouldn't the diamond come out wider?

\textbf{Lecturer.} Let us follow the growth and see. Suppose that the top and the two sidewalls are the moving faces, and that static $\{111\}$ facets start from their edges at once. Consider one moving flat and a static neighbour, with an angle $\theta$ between their outward normals. Measure $\eta$ along the flat's normal and $\xi$ along the flat, towards that neighbour. The static plane obeys
\begin{equation}
\xi\sin\theta+\eta\cos\theta=\mathrm{constant},
\qquad\mbox{so}\qquad
\frac{d\xi}{d\eta}=-\cot\theta.
\end{equation}
A flat with a static neighbour at each end thus loses a length $2\cot\theta$ per unit of advance.

\textbf{Student.} What are the angles?

\textbf{Lecturer.} They follow from scalar products with the facet normal $(1,-1,1)$:
\begin{equation}
\cos\theta_{\mathrm{top}}=\frac1{\sqrt3},\quad
\cot\theta_{\mathrm{top}}=\frac1{\sqrt2};
\qquad
\cos\theta_{\mathrm{side}}=\frac{2}{\sqrt6},\quad
\cot\theta_{\mathrm{side}}=\sqrt2.
\end{equation}
The other pairs of neighbours have the same angles by mirror symmetry. Let the top have advanced by $z$ and each sidewall by $s$. The remaining flats have lengths
\begin{equation}
w(z)=W-\sqrt2\,z,\qquad h(s)=H-2\sqrt2\,s.
\label{eq:flats}
\end{equation}
They vanish at
\begin{equation}
z_{\mathrm e}=\frac{W}{\sqrt2},\qquad s_{\mathrm e}=\frac{H}{2\sqrt2}.
\end{equation}
While the sidewall flats exist, the total width is $W+2s$. Its final value is
\begin{equation}
B=W+2s_{\mathrm e}=W+\frac{H}{\sqrt2}.
\end{equation}

\textbf{Student.} So a faster sidewall just gets to $s_{\mathrm e}$ sooner?

\textbf{Lecturer.} Yes. At a constant sidewall speed $v_{\mathrm s}$ it closes after $s_{\mathrm e}/v_{\mathrm s}$. The speed sets the time, while the geometry sets the distance. The same holds for the area. An advance $dz$ of the top adds $w\,dz$, and an advance $ds$ of both sidewalls adds $2h\,ds$. Hence
\begin{equation}
A=\int_0^{z_{\mathrm e}}w(z)\,dz+2\int_0^{s_{\mathrm e}}h(s)\,ds
=\frac{W^2}{2\sqrt2}+\frac{H^2}{2\sqrt2}.
\end{equation}
The first term is the cap on the top, and the second is the pair of wedges on the sidewalls.

\textbf{Student.} The top and the sides may close at different times. Does the one that closes first spoil the other?

\textbf{Lecturer.} No. They are separated by the static facet through the top corner. The top's edge moves up that facet and the sidewall's edge moves down it, so neither changes the other's length.

\subsection*{Neighbouring fins}

\textbf{Student.} Now take a fin 10 nm wide and 50 nm high, at a pitch of 48 nm. Do the source-drain diamonds merge?

\textbf{Lecturer.} Let equal fins grow in step. The gap between facing sidewall flats is $p-W-2s$. It closes at $s=(p-W)/2$, which is reached if this does not exceed $s_{\mathrm e}$. That is condition (\ref{eq:touch}). For your fin,
\begin{equation}
B=45.4\ \mathrm{nm},\qquad
A=919\ \mathrm{nm}^2,\qquad
p-B=2.64\ \mathrm{nm}.
\end{equation}
The gap is positive, so in this model the diamonds stay apart.

\textbf{Student.} How tall could the fin be before they touch?

\textbf{Lecturer.} Setting $p=B$ gives
\begin{equation}
H_{\mathrm{touch}}=\sqrt2\,(p-W)=53.7\ \mathrm{nm}.
\end{equation}
At that height the side ridges meet along a line just as the flats vanish. On a taller fin, flats of height $H-H_{\mathrm{touch}}$ meet before they close. The separate diamonds are then never completed, and the area in (\ref{eq:result}) no longer applies to each fin.

\subsection*{What each route assumes}

\textbf{Student.} Both routes use the same facet angles. Where do their assumptions differ?

\textbf{Lecturer.} They share the premises stated at the start: the fin's shape, the bare oxide, the static $\{111\}$ planes and the unstrained angles. For $B$ and $A$ they also share the absence of contact with a neighbour. Beyond that:
\begin{itemize}
\item The first route assumes a convex profile, corners that carry all intermediate orientations, and growth that continues until each exposed face is static. It needs no growth speeds and no list of the moving facets. It gives the final shape but not the time to reach it.
\item The second route assumes that the flat top and flat sidewalls are the moving faces, that static facets bound them from the start, and that each flat advances uniformly until it vanishes. Its speeds may differ from face to face and vary in time. It gives the intermediate shapes and, once the speeds are known, the closing times.
\end{itemize}

\textbf{Student.} So if another moving facet appeared between the top and a $\{111\}$ plane, the second calculation would need a new term?

\textbf{Lecturer.} Yes, because (\ref{eq:flats}) assumes static neighbours. The first derivation would still give the same final shape, provided that its own premises hold and the extra facet keeps advancing until it vanishes.